# When a Zhdanov Block Gives a Rhombohedral Lattice: test program

```python
"""
Result under test: a minimal Zhdanov block with F forward and B backward steps
gives a rhombohedral lattice with a vertical period of 3(F+B) sheets if and only
if F-B is not divisible by 3; otherwise the lattice is primitive hexagonal with
a period of F+B sheets.

Symbols: a = in-plane lattice constant, h = sheet spacing, x = lateral position
of a sheet (0, 1, 2 for A, B, C), d = (2 a1 + a2)/3 = lateral shift of one
forward step. A step word is a tuple of +1 and -1. Each sheet is a Si-C bilayer.
Lattice type is found by matching atoms, without using F-B.
Lateral coordinates are integers in thirds of a1 and a2; heights are integers
in thousandths of h.
"""
from itertools import product
import numpy as np

FINE = 1000  # height units per sheet spacing


def word_from_runs(runs):
    """Alternating forward and backward runs, starting with forward."""
    word = []
    for index, length in enumerate(runs):
        word += [1 if index % 2 == 0 else -1] * length
    return tuple(word)


def sheet_positions(word, repeats=3):
    x = [0]
    for step in word * repeats:
        x.append((x[-1] + step) % 3)
    assert x[-1] == x[0]
    return x[:-1]


def find_translations(x, relax=0):
    """All translations of the crystal, modulo a1, a2 and the cell height."""
    n = len(x)
    height = FINE * n
    atoms = set()
    silicon = []
    for j in range(n):
        step_below = (x[j] - x[j - 1]) % 3
        step_above = (x[(j + 1) % n] - x[j]) % 3
        move = relax if step_below != step_above else 0
        si = ("Si", 2 * x[j] % 3, x[j], (FINE * j + move) % height)
        c = ("C", 2 * x[j] % 3, x[j], (FINE * j + 3 * FINE // 4 - move) % height)
        atoms.update([si, c])
        silicon.append(si)
    first = silicon[0]
    found = set()
    for si in silicon:
        u, v, z = (si[i] - first[i] for i in (1, 2, 3))
        if all((kind, (p + u) % 3, (q + v) % 3, (r + z) % height) in atoms
               for kind, p, q, r in atoms):
            found.add((u % 3, v % 3, z % height))
    return found


def classify(x, relax=0):
    """Lattice letter (H or R) and vertical period in sheets, from the atoms."""
    found = find_translations(x, relax)
    turn60 = {((u - v) % 3, u, z) for u, v, z in found}
    turn120 = {((-v) % 3, (u - v) % 3, z) for u, v, z in found}
    assert turn120 == found
    vertical = [z if z else FINE * len(x) for u, v, z in found if u == v == 0]
    return ("H" if turn60 == found else "R"), min(vertical) // FINE


def minimal_length(word):
    n = len(word)
    return next(p for p in range(1, n + 1)
                if n % p == 0 and word[:p] * (n // p) == word)


# The counting rule against atom matching, for every word up to nine steps
MAX_STEPS = 9
lattice = {}
minimal_count = {"H": 0, "R": 0}
misleading = 0
for n in range(1, MAX_STEPS + 1):
    for word in product((1, -1), repeat=n):
        lattice[word] = classify(sheet_positions(word))
        letter, period = lattice[word]
        root = minimal_length(word)
        divisible = sum(word) % 3 == 0
        if root == n:
            assert (letter == "R") == (not divisible)
            assert period == (n if divisible else 3 * n)
            minimal_count[letter] += 1
        elif not divisible:
            assert letter == "R" and period == 3 * root
        elif letter == "R":
            assert (n // root) % 3 == 0
            misleading += 1
assert misleading > 0 and min(minimal_count.values()) > 0

# Flipping any one step of a zero-remainder block gives a rhombohedral lattice
flips = 0
for word in lattice:
    if sum(word) % 3 == 0 and lattice[word][0] == "H":
        for i in range(len(word)):
            flipped = word[:i] + (-word[i],) + word[i + 1:]
            assert lattice[flipped][0] == "R"
            flips += 1

# A real glide of the upper crystal, once in every block of 4H
x_4h = sheet_positions(word_from_runs((2, 2)))
x_glided = [(x - (j + 1) // 4) % 3 for j, x in enumerate(x_4h)]
assert x_glided == sheet_positions(word_from_runs((3, 1)))
glided_letter, glided_period = classify(x_glided)
assert (glided_letter, glided_period) == ("R", 12)


# Structure factors of point scatterers weighted by atomic number
def amplitude(x, miller_h, miller_k, miller_l):
    x = np.array(x)
    j = np.arange(len(x))
    lateral = (2 * miller_h + miller_k) * x / 3
    si = np.exp(2j * np.pi * (lateral + miller_l * j / len(x)))
    c = np.exp(2j * np.pi * (lateral + miller_l * (j + 0.75) / len(x)))
    return abs(np.sum(14 * si + 6 * c))


for word in lattice:
    if len(word) <= 6 and minimal_length(word) == len(word):
        x = sheet_positions(word)
        for mh, mk, ml in product(range(3), range(3), range(len(x))):
            if (sum(word) * (mk - mh) + ml) % 3 != 0:
                assert amplitude(x, mh, mk, ml) < 1e-9


def visible_row(runs):
    x = sheet_positions(word_from_runs(runs))
    return [ml for ml in range(len(x)) if amplitude(x, 1, 0, ml) > 1e-6]


row_32, row_23, row_41 = (visible_row(r) for r in ((3, 2), (2, 3), (4, 1)))
assert row_32 == list(range(1, 15, 3))
assert row_23 == list(range(2, 15, 3))
assert row_41 == list(range(0, 15, 3))


# Primitive rhombohedral cell built from a translation found among the atoms
def primitive_cell(word, a, h):
    n = len(word)
    a1 = np.array([a, 0, 0])
    a2 = np.array([-a / 2, a * np.sqrt(3) / 2, 0])
    u, v, z = next(t for t in find_translations(sheet_positions(word))
                   if t[2] == n * FINE)
    g = (u * a1 + v * a2) / 3 + np.array([0, 0, n * h])
    co, si = -0.5, np.sqrt(3) / 2
    turn = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]])
    cell = np.array([g, turn @ g, turn @ turn @ g])
    for vector in (a1, a2, np.array([0, 0, 3 * n * h])):
        coefficients = np.linalg.solve(cell.T, vector)
        assert np.allclose(coefficients, np.round(coefficients), atol=1e-9)
    volume = abs(np.linalg.det(cell))
    assert np.isclose(volume, n * h * a**2 * np.sqrt(3) / 2)
    edge = np.linalg.norm(cell[0])
    angle = np.degrees(np.arccos(cell[0] @ cell[1] / edge**2))
    edge_formula = np.sqrt(a**2 / 3 + (n * h)**2)
    angle_formula = np.degrees(np.arccos(1 - a**2 / (2 * edge_formula**2)))
    assert np.isclose(edge, edge_formula) and np.isclose(angle, angle_formula)
    return edge, angle, volume


a_nm, h_nm = 0.31, 0.25  # rough values for SiC
edge_nm, angle_deg, volume_nm3 = primitive_cell(word_from_runs((3, 2)), a_nm, h_nm)
cubic_angle = primitive_cell((1,), 1.0, np.sqrt(2 / 3))[1]
assert np.isclose(cubic_angle, 60)

print(f"step words examined, up to {MAX_STEPS} steps: {len(lattice)}")
print(f"minimal words, hexagonal: {minimal_count['H']}")
print(f"minimal words, rhombohedral: {minimal_count['R']}")
print(f"repeated words with F-B divisible by 3 but lattice R: {misleading}")
print(f"single-step flips of hexagonal stacks, all giving R: {flips}")
print(f"SiC rough inputs: a = {a_nm:.2f} nm, h = {h_nm:.2f} nm")
print("block | F | B | F-B | N | lattice | period (nm)")
blocks = [(1, 0), (1, 1), (2, 2), (3, 3), (2, 1), (3, 1), (4, 1), (3, 2),
          (3, 4), (3, 3, 3, 2), (3, 2, 1, 3, 2, 1), (2, 1, 2, 1, 2, 1)]
periods = {}
for runs in blocks:
    word = word_from_runs(runs)
    x = sheet_positions(word)
    letter, sheets = classify(x)
    assert classify(x, relax=1) == (letter, sheets)  # relaxed by 0.1 % of h
    periods[runs] = sheets * h_nm
    forward, backward = word.count(1), word.count(-1)
    name = "".join(map(str, runs)) if runs != (1, 0) else "one forward step"
    print(f"{name} | {forward} | {backward} | {forward - backward} | "
          f"{len(word)} | {sheets}{letter} | {periods[runs]:.2f}")
assert np.isclose(periods[(3, 2)], 3 * periods[(4, 1)])
print(f"period ratio, block 32 to block 41: {periods[(3, 2)] / periods[(4, 1)]:.1f}")
print(f"4H with one glide per block: {glided_period}{glided_letter}")
print(f"15R primitive cell edge: {edge_nm:.4f} nm")
print(f"15R primitive cell angle: {angle_deg:.2f} degrees")
print(f"15R primitive cell volume: {volume_nm3:.4f} nm^3")
print(f"one-step block at ideal h/a, cell angle: {cubic_angle:.2f} degrees")
print(f"visible (1 0 l), 15-sheet cell, block 32: l = {row_32}")
print(f"visible (1 0 l), 15-sheet cell, block 23: l = {row_23}")
print(f"visible (1 0 l), 15-sheet cell, block 41: l = {row_41}")

# Sizes of neglected effects, from rough inputs
expansion_per_K, T_ref, T_use = 4e-6, 300, 500
fault_density_per_cm = 1e4
period_nm = periods[(3, 2)]
growth_nm = period_nm * expansion_per_K * (T_use - T_ref)
relaxation_nm = h_nm / FINE
fault_spacing_nm = 1e7 / fault_density_per_cm
cut_fraction = period_nm / fault_spacing_nm
print(f"rough expansion coefficient: {expansion_per_K:.0e} per K")
print(f"15R period growth, {T_ref} K to {T_use} K: {growth_nm:.4f} nm")
print(f"sheet relaxation tested, 0.1 % of h: {relaxation_nm:.5f} nm")
print(f"rough stacking-fault density: {fault_density_per_cm:.0e} per cm")
print(f"mean fault spacing: {fault_spacing_nm:.0f} nm")
print(f"faults per 15R conventional period: {100 * cut_fraction:.3f} %")
print(f"mean number of 15R periods between faults: {1 / cut_fraction:.0f}")
print("all tests passed")
```

Printed output:

```
step words examined, up to 9 steps: 1022
minimal words, hexagonal: 318
minimal words, rhombohedral: 658
repeated words with F-B divisible by 3 but lattice R: 12
single-step flips of hexagonal stacks, all giving R: 2638
SiC rough inputs: a = 0.31 nm, h = 0.25 nm
block | F | B | F-B | N | lattice | period (nm)
one forward step | 1 | 0 | 1 | 1 | 3R | 0.75
11 | 1 | 1 | 0 | 2 | 2H | 0.50
22 | 2 | 2 | 0 | 4 | 4H | 1.00
33 | 3 | 3 | 0 | 6 | 6H | 1.50
21 | 2 | 1 | 1 | 3 | 9R | 2.25
31 | 3 | 1 | 2 | 4 | 12R | 3.00
41 | 4 | 1 | 3 | 5 | 5H | 1.25
32 | 3 | 2 | 1 | 5 | 15R | 3.75
34 | 3 | 4 | -1 | 7 | 21R | 5.25
3332 | 6 | 5 | 1 | 11 | 33R | 8.25
321321 | 6 | 6 | 0 | 12 | 12H | 3.00
212121 | 6 | 3 | 3 | 9 | 9R | 2.25
period ratio, block 32 to block 41: 3.0
4H with one glide per block: 12R
15R primitive cell edge: 1.2627 nm
15R primitive cell angle: 14.10 degrees
15R primitive cell volume: 0.1040 nm^3
one-step block at ideal h/a, cell angle: 60.00 degrees
visible (1 0 l), 15-sheet cell, block 32: l = [1, 4, 7, 10, 13]
visible (1 0 l), 15-sheet cell, block 23: l = [2, 5, 8, 11, 14]
visible (1 0 l), 15-sheet cell, block 41: l = [0, 3, 6, 9, 12]
rough expansion coefficient: 4e-06 per K
15R period growth, 300 K to 500 K: 0.0030 nm
sheet relaxation tested, 0.1 % of h: 0.00025 nm
rough stacking-fault density: 1e+04 per cm
mean fault spacing: 1000 nm
faults per 15R conventional period: 0.375 %
mean number of 15R periods between faults: 267
all tests passed
```
